# Quantum and transport scattering rates in a smooth two-dimensional random potential: a numerical check

```python
"""
Result under test: an electron (mass m, wavenumber k, speed v) in two dimensions
in a random potential with correlator C(r) = V0^2 exp(-r^2 / (2 xi^2)) has Born rates
    1/tau_q  = G exp(-x) I0(x),   1/tau_tr = G exp(-x) [I0(x) - I1(x)],
    G = 2 pi m xi^2 V0^2 / hbar^3,   x = (k xi)^2,
and for x >> 1 the transport rate equals the classical angular diffusion constant
    D = sqrt(pi/2) V0^2 / (m^2 v^3 xi),   <(change of angle)^2> = 2 D t.
"""
import numpy as np
from scipy import constants as const
from scipy import fft as sfft
from scipy.integrate import quad
from scipy.special import ive, j0

PI = np.pi


def born_rates(m, v, xi, V0, hbar):
    """Closed-form quantum and transport rates."""
    x = (m * v * xi / hbar) ** 2
    G = 2 * PI * m * xi**2 * V0**2 / hbar**3
    return G * ive(0, x), G * (ive(0, x) - ive(1, x))


def diffusion_constant(m, v, xi, V0):
    return np.sqrt(PI / 2) * V0**2 / (m**2 * v**3 * xi)


# ---- Golden rule from the correlator itself (units m = hbar = xi = V0 = 1) ----
nodes, weights = np.polynomial.legendre.leggauss(240)
r_nodes, r_weights = 6 * (nodes + 1), 6 * weights


def harmonic_rates(k, n_angle, orders):
    """Out-scattering rate and harmonic decay rates by double quadrature."""
    theta = 2 * PI * (np.arange(n_angle) + 0.5) / n_angle
    q = 2 * k * np.abs(np.sin(theta / 2))
    correlator = np.exp(-r_nodes**2 / 2)
    spectrum = 2 * PI * j0(np.outer(q, r_nodes)) @ (r_weights * r_nodes * correlator)
    return [spectrum.mean()] + [(spectrum * (1 - np.cos(n * theta))).mean()
                                for n in orders]


worst_bessel = 0.0
for x in (0.01, 0.5, 4.0, 30.0):
    found = harmonic_rates(np.sqrt(x), 400, (1, 2, 3))
    G = 2 * PI
    formula = [G * ive(0, x)] + [G * (ive(0, x) - ive(n, x)) for n in (1, 2, 3)]
    worst_bessel = max(worst_bessel, np.max(np.abs(np.array(found) / formula - 1)))
assert worst_bessel < 1e-8

# ---- Smooth limit: diffusion constant from the force correlator ----
m_t, v_t, xi_t, V_t = 1.3, 2.1, 0.7, 0.4


def transverse_force_correlator(s, h=1e-3):
    C = lambda y: V_t**2 * np.exp(-(s * s + y * y) / (2 * xi_t**2))
    return -(C(h) - 2 * C(0.0) + C(-h)) / h**2


integral = quad(transverse_force_correlator, -10 * xi_t, 10 * xi_t,
                epsabs=1e-9, limit=200)[0]
D_from_force = integral / (2 * v_t * (m_t * v_t) ** 2)
D_test = diffusion_constant(m_t, v_t, xi_t, V_t)
assert abs(D_from_force / D_test - 1) < 1e-5   # finite-difference error is O(h^2)

smooth_table = []
for x in (1.0, 20.0, 200.0, 2000.0):
    k = np.sqrt(x)
    ratio = born_rates(1, k, 1, 1, 1)[1] / diffusion_constant(1, k, 1, 1)
    smooth_table.append((x, ratio))
    if x > 10:
        assert abs((ratio - 1) * x - 3 / 8) < 0.5 / x
x = 2000.0
for n in (2, 3):
    n_squared = (ive(0, x) - ive(n, x)) / (ive(0, x) - ive(1, x))
    assert abs(n_squared / n**2 - 1) < 5e-3

# Change hbar in the Born formulas at fixed mass, speed and potential. This raises
# V0 xi/(hbar v) from 0.1 to 1, where the Born quantum rate no longer gives the actual decay.
q_a, tr_a = born_rates(1, 10, 1, 1, 1.0)
q_b, tr_b = born_rates(1, 10, 1, 1, 0.1)
hbar_factor_q, hbar_factor_tr = q_b / q_a, tr_b / tr_a
assert abs(hbar_factor_q / 100 - 1) < 0.01 and abs(hbar_factor_tr - 1) < 0.01

# ---- Wave propagation in random potentials (units m = hbar = xi = 1) ----
rng = np.random.default_rng(12)
box, n_grid, V_wave, dt, n_samples = 48.0, 96, 0.3, 0.1, 200
dx, mode = box / n_grid, 23
k_wave = 2 * PI * mode / box
k_axis = 2 * PI * np.fft.fftfreq(n_grid, dx)
KX, KY = np.meshgrid(k_axis, k_axis, indexing="ij")
K2 = KX**2 + KY**2
half_kinetic = np.exp(-0.25j * dt * K2)
spectral_filter = np.sqrt(2 * PI * V_wave**2 * np.exp(-K2 / 2)) / dx
steps = (20, 80)
amplitude = np.zeros((2, n_samples), complex)
momentum = np.zeros((2, n_samples))
for sample in range(n_samples):
    noise = rng.standard_normal((n_grid, n_grid))
    potential = sfft.ifft2(sfft.fft2(noise) * spectral_filter).real
    kick = np.exp(-1j * dt * potential)
    psi_k = np.zeros((n_grid, n_grid), complex)
    psi_k[mode, 0] = 1.0
    for step in range(1, steps[1] + 1):
        psi_k = half_kinetic * sfft.fft2(kick * sfft.ifft2(half_kinetic * psi_k))
        if step in steps:
            i = steps.index(step)
            amplitude[i, sample] = psi_k[mode, 0] * np.exp(0.5j * k_wave**2 * step * dt)
            momentum[i, sample] = np.sum(KX * np.abs(psi_k) ** 2) / k_wave
span = (steps[1] - steps[0]) * dt
mean_a, mean_p = amplitude.mean(axis=1), momentum.mean(axis=1)
wave_q = -2 * np.log(abs(mean_a[1]) / abs(mean_a[0])) / span
wave_tr = -np.log(mean_p[1] / mean_p[0]) / span
spread_a = (amplitude[1] / mean_a[1] - amplitude[0] / mean_a[0]).real
spread_p = momentum[1] / mean_p[1] - momentum[0] / mean_p[0]
born_q, born_tr = born_rates(1, k_wave, 1, V_wave, 1)
wave_q_ratio, wave_tr_ratio = wave_q / born_q, wave_tr / born_tr
wave_q_err = 2 * spread_a.std() / np.sqrt(n_samples) / span / born_q
wave_tr_err = spread_p.std() / np.sqrt(n_samples) / span / born_tr
# Tolerances: about four sampling errors plus higher orders in the potential.
assert abs(wave_q_ratio - 1) < 0.15
assert abs(wave_tr_ratio - 1) < 0.20

# ---- Worked example: GaAs electron layer, rough typical values, SI inside ----
hbar, e, kB = const.hbar, const.e, const.k
meV = 1e-3 * e
m = 0.067 * const.m_e
density, V0, xi, temperature = 3e15, 0.8 * meV, 40e-9, 0.3
kF = np.sqrt(2 * PI * density)
vF = hbar * kF / m
EF = 0.5 * m * vF**2
x_ex = (kF * xi) ** 2
rate_q, rate_tr = born_rates(m, vF, xi, V0, hbar)
D_ex = diffusion_constant(m, vF, xi, V0)
mobility = e / (m * rate_tr) * 1e4
mobility_classical = e / (m * D_ex) * 1e4
coarse = harmonic_rates(kF * xi, 60, (1,))[1]
fine = harmonic_rates(kF * xi, 120, (1,))[1]
mesh_shift = abs(coarse / fine - 1)
rate_numeric = fine * m * xi**2 * V0**2 / hbar**3
assert abs(rate_numeric / rate_tr - 1) < 1e-7 and mesh_shift < 1e-6

# ---- Newtonian trajectories at the example's V0/EF (units m = v = xi = 1) ----
strength = V0 / EF
n_paths, n_waves, dt_c = 16000, 48, 0.2
qx, qy = rng.standard_normal((2, n_paths, n_waves))
phase = rng.uniform(0, 2 * PI, (n_paths, n_waves))
wave_height = 0.5 * strength * np.sqrt(2 / n_waves)


def force(px, py):
    s = np.sin(qx * px[:, None] + qy * py[:, None] + phase)
    return (wave_height * np.einsum("ij,ij->i", qx, s),
            wave_height * np.einsum("ij,ij->i", qy, s))


X, Y = np.zeros(n_paths), np.zeros(n_paths)
U = np.sqrt(1 - 2 * wave_height * np.cos(phase).sum(axis=1))   # fixed total energy
W = np.zeros(n_paths)
fx, fy = force(X, Y)
cosines = []
for step in range(1, 126):
    U += 0.5 * dt_c * fx
    W += 0.5 * dt_c * fy
    X += dt_c * U
    Y += dt_c * W
    fx, fy = force(X, Y)
    U += 0.5 * dt_c * fx
    W += 0.5 * dt_c * fy
    if step in (25, 125):
        cosines.append(U / np.hypot(U, W))
D_scaled = diffusion_constant(1, 1, 1, 0.5 * strength)
path_rate = np.log(cosines[0].mean() / cosines[1].mean()) / (100 * dt_c)
path_ratio = path_rate / D_scaled
path_err = (cosines[0] - cosines[1]).std() / np.sqrt(n_paths) / (100 * dt_c) / D_scaled
# Tolerance: sampling errors plus a shortfall of several percent, which arises
# mostly because a sum of 48 waves is not quite a Gaussian random field.
assert abs(path_ratio - 1) < 0.10

# ---- Effects left out of the model, for the example's own numbers ----
permittivity = 12.9 * const.epsilon_0
background = 1e20                                   # charged impurities per m^3
screening = m * e**2 / (2 * PI * permittivity * hbar**2)
angle = PI * (np.arange(4000) + 0.5) / 4000
q = 2 * kF * np.sin(angle / 2)
coulomb = (e**2 / (2 * permittivity * (q + screening))) ** 2 / q
rate_background = background * m / hbar**3 * np.mean((1 - np.cos(angle)) * coulomb)

well, D_ac, h14, rho, sL, sT = 20e-9, 8.0 * e, 1.2e9, 5300.0, 5200.0, 3000.0


def phonon_rate(n_theta, n_z):
    """Acoustic phonons, unscreened, degenerate electrons, infinite well."""
    a = (np.arange(n_theta) + 0.5) / n_theta
    b = (np.arange(n_z) + 0.5) / n_z
    th, w_th = PI * a**2, 2 * a / n_theta            # average over 0..pi
    qz, w_z = 1e9 * b**2, 2e9 * b / n_z
    u = qz * well / 2
    form = (np.sin(u) / (u * (1 - (u / PI) ** 2))) ** 2
    form_sum = np.sum(w_z * form) / PI
    qp = 2 * kF * np.sin(th / 2)[:, None]
    Q2 = qp**2 + qz**2
    Q = np.sqrt(Q2)
    piezo_L = (e * h14) ** 2 * 4.5 * qz**2 * qp**4 / Q2**4
    piezo_T = (e * h14) ** 2 * (4 * qz**4 * qp**2 + 0.5 * qp**6) / Q2**4

    def thermal(s):
        z = hbar * s * Q / (2 * kB * temperature)
        return (z / np.sinh(z)) ** 2

    coupling = (D_ac**2 + piezo_L) / sL**2 * thermal(sL) + piezo_T / sT**2 * thermal(sT)
    inner = (coupling * form) @ w_z / PI
    total = np.sum(w_th * (1 - np.cos(th)) * inner)
    return m * kB * temperature / (hbar**3 * rho) * total, form_sum


rate_phonon_coarse, _ = phonon_rate(300, 600)
rate_phonon, form_sum = phonon_rate(600, 1200)
assert abs(form_sum * 2 * well / 3 - 1) < 2e-3       # integral of density squared
phonon_shift = abs(rate_phonon_coarse / rate_phonon - 1)
assert phonon_shift < 0.02
E_well = (hbar * PI / well) ** 2 / (2 * m)
mass_shift = 2 * (EF + E_well) / (1.52 * e)
path_tr = vF / rate_tr
mobility_with_background = e / (m * (rate_tr + rate_background + rate_phonon)) * 1e4

print("TESTS")
print(f"Bessel forms vs quadrature, worst rel. error: {worst_bessel:.1e}")
print(f"D from force correlator / formula: {D_from_force / D_test:.7f}")
for x, ratio in smooth_table:
    print(f"x = {x:6.0f}: Born transport rate / D = {ratio:.5f}")
print(f"hbar/10 at fixed v: Born quantum rate times {hbar_factor_q:.2f}")
print(f"hbar/10 at fixed v: Born transport rate times {hbar_factor_tr:.4f}")
print(f"Wave test: x = {k_wave**2:.2f}, V0 xi/(hbar v) = {V_wave / k_wave:.3f}")
print(f"Wave/Born quantum rate: {wave_q_ratio:.3f} +- {wave_q_err:.3f}")
print(f"Wave/Born transport rate: {wave_tr_ratio:.3f} +- {wave_tr_err:.3f}")
print(f"Trajectory rate / D: {path_ratio:.3f} +- {path_err:.3f}")
print("EXAMPLE: GaAs layer, rough typical values")
print(f"Density: {density * 1e-4:.1e} cm^-2")
print(f"Effective mass: {m / const.m_e:.3f} m_e")
print(f"V0: {V0 / meV:.2f} meV")
print(f"xi: {xi * 1e9:.0f} nm")
print(f"Temperature: {temperature:.1f} K")
print(f"Fermi wavenumber: {kF * 1e-9:.4f} nm^-1")
print(f"Fermi speed: {vF:.3e} m/s")
print(f"Fermi energy: {EF / meV:.2f} meV")
print(f"x = (kF xi)^2: {x_ex:.2f}")
print(f"G: {2 * PI * m * xi**2 * V0**2 / hbar**3 * 1e-12:.3f} ps^-1")
print(f"exp(-x) I0(x): {ive(0, x_ex):.6f}")
print(f"exp(-x) [I0(x)-I1(x)]: {ive(0, x_ex) - ive(1, x_ex):.6f}")
print(f"Quantum lifetime: {1e12 / rate_q:.3f} ps")
print(f"Transport lifetime: {1e12 / rate_tr:.2f} ps")
print(f"Classical 1/D: {1e12 / D_ex:.2f} ps")
print(f"tau_tr/tau_q: {rate_q / rate_tr:.2f}   (2x = {2 * x_ex:.2f})")
print(f"Mobility, Born: {mobility:.3e} cm2/Vs")
print(f"Mobility, classical diffusion: {mobility_classical:.3e} cm2/Vs")
print(f"Transport mean free path: {path_tr * 1e6:.2f} um")
print(f"Angular mesh 60 -> 120, rel. shift: {mesh_shift:.1e}")
print("EFFECTS LEFT OUT")
print(f"V0 xi/(hbar vF): {V0 * xi / (hbar * vF):.3f}")
print(f"V0/EF: {strength:.4f}")
print(f"Background impurity density: {background * 1e-6:.0e} cm^-3")
print(f"Background rate (zero-thickness layer) / Born transport rate: {rate_background / rate_tr:.3f}")
print(f"Phonon rate (unscreened) / Born transport rate: {rate_phonon / rate_tr:.2e}")
print(f"Phonon mesh doubling, rel. shift: {phonon_shift:.1e}")
print(f"Mobility with background and phonons: {mobility_with_background:.3e} cm2/Vs")
print(f"Well width (for phonons and mass): {well * 1e9:.0f} nm")
print(f"Nonparabolic mass shift, rough: {100 * mass_shift:.1f} %")
print(f"kB T/EF: {kB * temperature / EF:.2e}")
print(f"Weak localization scale 1/(pi kF l): {1 / (PI * kF * path_tr):.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS
Bessel forms vs quadrature, worst rel. error: 6.1e-13
D from force correlator / formula: 0.9999995
x =      1: Born transport rate / D = 1.29266
x =     20: Born transport rate / D = 1.01970
x =    200: Born transport rate / D = 1.00188
x =   2000: Born transport rate / D = 1.00019
hbar/10 at fixed v: Born quantum rate times 99.88
hbar/10 at fixed v: Born transport rate times 0.9963
Wave test: x = 9.06, V0 xi/(hbar v) = 0.100
Wave/Born quantum rate: 0.985 +- 0.013
Wave/Born transport rate: 1.021 +- 0.008
Trajectory rate / D: 0.932 +- 0.012
EXAMPLE: GaAs layer, rough typical values
Density: 3.0e+11 cm^-2
Effective mass: 0.067 m_e
V0: 0.80 meV
xi: 40 nm
Temperature: 0.3 K
Fermi wavenumber: 0.1373 nm^-1
Fermi speed: 2.372e+05 m/s
Fermi energy: 10.72 meV
x = (kF xi)^2: 30.16
G: 8.595 ps^-1
exp(-x) I0(x): 0.072951
exp(-x) [I0(x)-I1(x)]: 0.001220
Quantum lifetime: 1.595 ps
Transport lifetime: 95.38 ps
Classical 1/D: 96.61 ps
tau_tr/tau_q: 59.81   (2x = 60.32)
Mobility, Born: 2.504e+06 cm2/Vs
Mobility, classical diffusion: 2.536e+06 cm2/Vs
Transport mean free path: 22.63 um
Angular mesh 60 -> 120, rel. shift: 3.1e-15
EFFECTS LEFT OUT
V0 xi/(hbar vF): 0.205
V0/EF: 0.0746
Background impurity density: 1e+14 cm^-3
Background rate (zero-thickness layer) / Born transport rate: 0.188
Phonon rate (unscreened) / Born transport rate: 1.54e-04
Phonon mesh doubling, rel. shift: 7.7e-06
Mobility with background and phonons: 2.108e+06 cm2/Vs
Well width (for phonons and mass): 20 nm
Nonparabolic mass shift, rough: 3.3 %
kB T/EF: 2.41e-03
Weak localization scale 1/(pi kF l): 1.0e-04
ALL CHECKS PASSED
```
